# Floating-gate threshold shift and the control-gate programming potential: a program that tests the result

```python
# Result under test: a floating gate holding charge Q shifts the threshold seen
# at the control gate by dVT = -Q/C_control, and a tunnel-oxide voltage V_ox needs
#   V_control = V_ox/alpha + dVT + V_0*(1 + C_par/C_control),
# alpha = C_control/C_total, C_total = C_control + C_tunnel + C_par.
# C_par: capacitance to grounded surroundings. V_0: contact and band-bending
# offset between floating gate and channel (zero in the ideal formula).
# SI units inside the program; engineering units in the printed lines.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu, spsolve

q, kB, hbar, me = sc.e, sc.k, sc.hbar, sc.m_e
nm, aF, MVcm = 1e-9, 1e-18, 1e8
eps_ox, eps_si = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0

# Rough typical parameters of a silicon floating-gate flash cell
length, width, height = 90 * nm, 90 * nm, 90 * nm
t_tun, t_ipd = 8 * nm, 13 * nm
area = length * width
area_ipd = length * (width + 2 * height)
c_par = 6 * aF
c_neighbour = 2 * aF            # part of c_par, to one adjacent floating gate
acceptors, poly_donors = 3e23, 1e26
gap = 1.12
barrier, m_ox = 3.1, 0.42 * me
target_shift, final_field = 3.0, 9.5 * MVcm

c_tun = eps_ox * area / t_tun
c_con = eps_ox * area_ipd / t_ipd
c_tot = c_tun + c_con + c_par
alpha = c_con / c_tot
charge = -c_con * target_shift
v_ox = final_field * t_tun
v_program = v_ox / alpha + target_shift

# ---- Two-dimensional field solution, half of the width section, 1 nm grid ----
nx, nz = 91, 112
X, Z = np.meshgrid(np.arange(nx), np.arange(nz), indexing="ij")
label = np.arange(nx * nz).reshape(nx, nz) + 4
label[(X <= 45) & (Z >= 8) & (Z <= 98)] = 0       # floating gate
label[(Z >= 111) | ((X >= 58) & (Z >= 21))] = 1   # control gate
label[(Z == 0) & (X <= 45)] = 2                   # channel
label[(Z == 0) & (X >= 60)] = 3                   # body beside the channel
ids = np.unique(label.ravel(), return_inverse=True)[1].reshape(nx, nz)
wx = np.ones((nx - 1, nz))
wx[:, [0, -1]] = 0.5
wz = np.ones((nx, nz - 1))
wz[[0, -1], :] = 0.5
a = np.concatenate([ids[:-1].ravel(), ids[:, :-1].ravel()])
b = np.concatenate([ids[1:].ravel(), ids[:, 1:].ravel()])
w = np.concatenate([wx.ravel(), wz.ravel()])
size = int(ids.max()) + 1
lap = coo_matrix((np.concatenate([w, w, -w, -w]),
                  (np.concatenate([a, b, a, b]),
                   np.concatenate([a, b, b, a]))), shape=(size, size)).tocsr()
free = np.arange(4, size)
inner = splu(lap[free][:, free].tocsc())
response = inner.solve(-lap[free][:, :4].toarray())
cap = lap[:4][:, :4].toarray() + lap[:4][:, free] @ response
f_con, f_chan, f_body = -cap[0, 1:]
f_tot, f_dir = cap[0, 0], -cap[1, 2]
assert abs(f_con + f_chan + f_body - f_tot) < 1e-8 * f_tot


def floating_field(stored, fixed):
    """Potentials when the floating conductor carries a prescribed charge."""
    unknown = np.concatenate([[0], free])
    known = np.array([1, 2, 3])
    rhs = -(lap[unknown][:, known] @ np.array(fixed))
    rhs[0] += stored
    phi = np.zeros(size)
    phi[known] = fixed
    phi[unknown] = spsolve(lap[unknown][:, unknown].tocsc(), rhs)
    return phi


applied, test_charge = [7.0, 0.4, -1.1], -20.0
phi = floating_field(test_charge, applied)
predicted = (np.dot([f_con, f_chan, f_body], applied) + test_charge) / f_tot
assert abs(phi[0] - predicted) < 1e-8
# Control-gate change that restores the channel charge, direct coupling included
restoring = -test_charge / (f_con + f_dir * f_tot / f_chan)
neutral = floating_field(0.0, applied)
restored = floating_field(test_charge, [applied[0] + restoring] + applied[1:])
channel_row = lap[2].toarray().ravel()
assert abs(channel_row @ (restored - neutral)) < 1e-7
direct_loss = 1 - f_con / (f_con + f_dir * f_tot / f_chan)
c_con_field = 2 * eps_ox * length * f_con

# ---- Nonlinear Poisson solution of the silicon under the floating gate ----
steps = 0.002 * nm * 1.025 ** np.arange(317)
cells = np.concatenate([[steps[0] / 2], (steps[1:] + steps[:-1]) / 2])
links = np.concatenate([[c_tun / area], eps_si / steps])


def solve_cell(v_control, stored, temp=300.0, trapped=0.0):
    """Return electron sheet density (1/m2) and tunnel-oxide voltage.
    trapped is a charge per area halfway through the tunnel oxide."""
    vt = kB * temp / q
    nc = 2.8e25 * (temp / 300) ** 1.5
    nv = 2.65e25 * (temp / 300) ** 1.5
    n0 = nc * nv * np.exp(-gap / vt) / acceptors
    p0 = acceptors + n0
    flat = -vt * np.log(nc / n0)
    y = np.zeros(len(links))     # floating-gate face, then silicon nodes
    for _ in range(600):
        n, p = n0 * np.exp(y[1:] / vt), p0 * np.exp(-y[1:] / vt)
        flux = links * np.diff(np.append(y, 0.0))
        res = flux.copy()
        res[1:] += q * (p - n - acceptors) * cells - flux[:-1]
        res[0] += (c_con * (v_control - flat - y[0])
                   + c_par * (-flat - y[0]) + stored) / area + trapped / 2
        res[1] += trapped / 2
        bands = np.zeros((3, len(y)))
        bands[0, 1:] = links[:-1]
        bands[2, :-1] = links[:-1]
        bands[1] = -links
        bands[1, 1:] -= links[:-1] + q * (p + n) / vt * cells
        bands[1, 0] -= (c_con + c_par) / area
        change = solve_banded((1, 1), bands, -res)
        change[1:] = np.clip(change[1:], -0.1, 0.1)
        y += change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    electrons = np.sum(n0 * np.exp(y[1:] / vt) * cells)
    return electrons, y[0] - y[1]


read_density = 1e15


def threshold(stored, temp=300.0, trapped=0.0):
    return brentq(lambda v: np.log(solve_cell(v, stored, temp, trapped)[0]
                                   / read_density), -1.0, 9.0, xtol=1e-10)


vt_neutral, vt_stored = threshold(0.0), threshold(charge)
hot_neutral, hot_stored = threshold(0.0, 358.0), threshold(charge, 358.0)
assert abs(vt_stored - vt_neutral + charge / c_con) < 1e-6
assert abs(hot_stored - hot_neutral + charge / c_con) < 1e-6

v_poisson = brentq(lambda v: solve_cell(v, charge)[1] - v_ox, 5.0, 25.0, xtol=1e-9)
si_field = eps_ox * final_field / eps_si
surface_density = eps_si * si_field ** 2 / (2 * kB * 300)
offset_classical = kB * 300 / q * np.log(surface_density / 2.8e25)
v_with_offset = v_program + offset_classical * (1 + c_par / c_con)
# 3 mV allows for depletion charge left out of the surface density and the mesh
assert abs(v_poisson - v_with_offset) < 3e-3

trap_density = 5e15
trap_shift = q * trap_density * (t_tun / (2 * eps_ox) * (1 + c_par / c_con)
                                 + area / c_con)
trap_numeric = threshold(0.0, trapped=-q * trap_density) - vt_neutral
assert abs(trap_numeric - trap_shift) < 1e-6

# ---- Fowler-Nordheim tunnelling and programming time ----
fn_pre = q ** 3 * me / (16 * np.pi ** 2 * hbar * m_ox * barrier * q)
fn_slope = 4 * np.sqrt(2 * m_ox) * (barrier * q) ** 1.5 / (3 * hbar * q)


def tunnel_current(field):
    return fn_pre * field ** 2 * np.exp(-fn_slope / field)


def wkb_exponent(field, thickness):
    """WKB exponent through the part of the barrier inside the oxide."""
    end = min(thickness, barrier / field)
    return quad(lambda s: 2 * end / hbar * np.sqrt(
        2 * m_ox * q * max(barrier - field * end * s, 0.0)), 0, 1)[0]


assert abs(wkb_exponent(final_field, t_tun) * final_field / fn_slope - 1) < 1e-6
supply = quad(lambda e: e * np.exp(-fn_slope / final_field
              * (1 + e / barrier) ** 1.5), 0, 2.5, epsabs=0)[0]
j_supply = q * me / (2 * np.pi ** 2 * hbar ** 3) * q ** 2 * supply
# The closed form keeps only the linear energy term of the exponent: a few percent
assert abs(tunnel_current(final_field) / j_supply - 1) < 0.07

pulse = quad(lambda s: c_con / (area * tunnel_current(
    alpha * (v_program - s) / t_tun)), 0, target_shift)[0]


def charging(t, electrons):
    v_float = (c_con * v_program - q * electrons[0]) / c_tot
    return [area * tunnel_current(v_float / t_tun) / q]


run = solve_ivp(charging, (0, pulse), [0.0], method="LSODA", rtol=1e-9, atol=1e-6)
assert run.success and abs(run.y[0, -1] * q / -charge - 1) < 1e-5

# ---- Sizes of neglected effects for this cell ----
start_field = alpha * v_program / t_tun
ipd_field = (v_program - v_ox) / t_ipd
leak_ratio = (area_ipd * tunnel_current(ipd_field)
              / (area * tunnel_current(final_field)))
sheet = eps_ox * final_field / q
filling = sheet * np.pi * hbar ** 2 / (2 * 0.19 * me) / q
subband = ((hbar ** 2 / (2 * 0.916 * me)) ** (1 / 3)
           * (9 * np.pi / 8 * q * si_field / 2) ** (2 / 3)) / q
poly_float = eps_si * si_field ** 2 / (2 * q * poly_donors)
poly_control = (eps_ox * ipd_field) ** 2 / (2 * q * poly_donors * eps_si)
extra = (filling + subband + poly_float) * (1 + c_par / c_con) + poly_control
interference = -c_neighbour / c_con * charge / c_tot
hold_voltage = -charge / c_tot
hold_field = hold_voltage / t_tun
hold_current = fn_pre * hold_field ** 2 * np.exp(-wkb_exponent(hold_field, t_tun))
hold_time = 0.1 * -charge / (area * hold_current)
c_flat = eps_ox * area / t_ipd
alpha_flat = c_flat / (c_flat + c_tun + c_par)
v_flat_gate = v_ox / alpha_flat + target_shift
fluence = -charge / area
rough_breakdown = 15 * MVcm


def show(name, value, unit="", fmt=".3f"):
    print(f"{name}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough typical flash-cell values)")
show("channel length = width = gate height", length / nm, "nm", ".0f")
show("tunnel oxide thickness", t_tun / nm, "nm", ".1f")
show("interpoly oxide-equivalent thickness", t_ipd / nm, "nm", ".1f")
show("interpoly area / channel area", area_ipd / area, "", ".1f")
show("parasitic capacitance", c_par / aF, "aF", ".1f")
show("channel acceptor density", acceptors / 1e6, "cm^-3", ".1e")
show("tunnel barrier", barrier, "eV", ".2f")
show("oxide tunnelling mass / electron mass", m_ox / me, "", ".2f")
show("target threshold shift", target_shift, "V", ".2f")
show("final tunnel-oxide field", final_field / MVcm, "MV/cm", ".2f")
print("MAIN RESULTS")
show("tunnel capacitance", c_tun / aF, "aF", ".2f")
show("control-gate capacitance", c_con / aF, "aF", ".2f")
show("total capacitance", c_tot / aF, "aF", ".2f")
show("coupling ratio", alpha, "", ".4f")
show("stored charge", charge / aF, "aC", ".1f")
show("stored electrons", -charge / q, "", ".0f")
show("threshold shift per electron", 1e3 * q / c_con, "mV", ".2f")
show("floating-gate change at fixed control bias, linear capacitances", charge / c_tot, "V")
show("final tunnel-oxide voltage", v_ox, "V")
show("ideal control-gate programming potential", v_program, "V")
show("ideal-cell pulse time from neutral, order of magnitude", pulse * 1e3, "ms")
show("coupling ratio without wrapping", alpha_flat, "", ".4f")
show("programming potential without wrapping", v_flat_gate, "V")
print("NONLINEAR CHANNEL")
show("read criterion, electron density", read_density / 1e4, "cm^-2", ".1e")
show("neutral threshold at 300 K", vt_neutral, "V", ".4f")
show("programmed threshold at 300 K", vt_stored, "V", ".4f")
show("neutral threshold at 358 K, fixed band gap", hot_neutral, "V", ".4f")
show("threshold shift at 358 K", hot_stored - hot_neutral, "V", ".4f")
show("classical channel offset V_0", offset_classical, "V", ".4f")
show("programming potential, formula with V_0", v_with_offset, "V", ".4f")
show("programming potential, Poisson", v_poisson, "V", ".4f")
print("NEGLECTED EFFECTS AND LIMITS")
show("quantum and degenerate channel offset, one-subband estimate", filling + subband, "V")
show("floating-gate polysilicon drop, depletion approximation", poly_float, "V")
show("control-gate polysilicon drop, depletion approximation", poly_control, "V")
show("programming potential with these three", v_program + extra, "V", ".2f")
show("control capacitance from 2D field, unrefined grid", c_con_field / aF, "aF", ".2f")
show("shift lost to direct coupling, this layout and grid", 100 * direct_loss, "%", ".2f")
show("shift from one programmed neighbour, linear capacitances", 1e3 * interference, "mV", ".1f")
show("initial tunnel-oxide field", start_field / MVcm, "MV/cm", ".2f")
show("initial field / rough 15 MV/cm breakdown", start_field / rough_breakdown)
show("final interpoly field on flat faces", ipd_field / MVcm, "MV/cm", ".2f")
show("interpoly / tunnel current at pulse end, corners ignored", leak_ratio, "", ".1e")
show("final tunnel current density", tunnel_current(final_field) / 1e4, "A/cm2", ".2e")
show("charge through oxide per programming", fluence * 100, "uC/cm2", ".2f")
show("assumed trapped electrons", trap_density / 1e4, "cm^-2", ".1e")
show("threshold shift from trapped electrons", trap_shift, "V")
show("ideal idle tunnel-oxide field", hold_field / MVcm, "MV/cm", ".2f")
show("log10 of ideal time for 10% loss, in s", np.log10(hold_time), "", ".1f")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical flash-cell values)
channel length = width = gate height: 90 nm
tunnel oxide thickness: 8.0 nm
interpoly oxide-equivalent thickness: 13.0 nm
interpoly area / channel area: 3.0
parasitic capacitance: 6.0 aF
channel acceptor density: 3.0e+17 cm^-3
tunnel barrier: 3.10 eV
oxide tunnelling mass / electron mass: 0.42
target threshold shift: 3.00 V
final tunnel-oxide field: 9.50 MV/cm
MAIN RESULTS
tunnel capacitance: 34.96 aF
control-gate capacitance: 64.55 aF
total capacitance: 105.51 aF
coupling ratio: 0.6118
stored charge: -193.6 aC
stored electrons: 1209
threshold shift per electron: 2.48 mV
floating-gate change at fixed control bias, linear capacitances: -1.835 V
final tunnel-oxide voltage: 7.600 V
ideal control-gate programming potential: 15.423 V
ideal-cell pulse time from neutral, order of magnitude: 0.402 ms
coupling ratio without wrapping: 0.3444
programming potential without wrapping: 25.069 V
NONLINEAR CHANNEL
read criterion, electron density: 1.0e+11 cm^-2
neutral threshold at 300 K: 1.0998 V
programmed threshold at 300 K: 4.0998 V
neutral threshold at 358 K, fixed band gap: 1.0228 V
threshold shift at 358 K: 3.0000 V
classical channel offset V_0: 0.0983 V
programming potential, formula with V_0: 15.5306 V
programming potential, Poisson: 15.5303 V
NEGLECTED EFFECTS AND LIMITS
quantum and degenerate channel offset, one-subband estimate: 0.364 V
floating-gate polysilicon drop, depletion approximation: 0.324 V
control-gate polysilicon drop, depletion approximation: 0.130 V
programming potential with these three: 16.31 V
control capacitance from 2D field, unrefined grid: 65.49 aF
shift lost to direct coupling, this layout and grid: 1.81 %
shift from one programmed neighbour, linear capacitances: 56.9 mV
initial tunnel-oxide field: 11.79 MV/cm
initial field / rough 15 MV/cm breakdown: 0.786
final interpoly field on flat faces: 6.02 MV/cm
interpoly / tunnel current at pulse end, corners ignored: 4.9e-07
final tunnel current density: 9.61e-04 A/cm2
charge through oxide per programming: 2.39 uC/cm2
assumed trapped electrons: 5.0e+11 cm^-2
threshold shift from trapped electrons: 0.202 V
ideal idle tunnel-oxide field: 2.29 MV/cm
log10 of ideal time for 10% loss, in s: 20.4
finished without a failed check
```
